Punch-through and avalanche breakdown of a 4H-SiC drift layer

**Problem**

A vertical power diode in 4H-SiC blocks voltage with a lightly doped n-type drift layer between a p+ region and an n+ substrate. The layer has thickness W = 10 µm, uniform donor density N = 10¹⁶ cm⁻³ and relative permittivity 9.7. The diode is reverse biased. Let V be the electrostatic potential drop across the drift layer.

(a) At what V does the depletion region, which starts at the p+ side, reach the substrate? This is the punch-through voltage V_PT.

(b) Avalanche breakdown is taken to begin when the largest field in the layer reaches E_c = 2.5 MV/cm. Does it begin before or after punch-through, and at what voltage V_BR?

(c) How do the answers change if the doping is raised or lowered, and how far can a fixed critical field be trusted?

The junction is planar and abrupt. In the depleted part of the layer all donors are ionized and mobile charge is neglected; in the undepleted part the field is neglected. This is the depletion approximation. The p+ and n+ regions are at first taken to be so heavily doped that no voltage drops in them.

Lengths are in µm and fields in MV/cm. Since 1 MV/cm = 10⁸ V/m, a field of 1 MV/cm over 1 µm gives 100 V.

**A first estimate by scaling**

The ionized donors in a fully depleted layer carry the charge qNW per unit area, where q is the elementary charge. By Gauss's law this charge changes the field by

qNW/ε,

where ε = 9.7 ε₀ is the permittivity. The field per unit depth is

qN/ε = (1.602 × 10⁻¹⁹ C)(10²² m⁻³)/(8.589 × 10⁻¹¹ F/m)
= 1.865 × 10¹³ V/m²
= 0.1865 MV/cm per µm.

Over 10 µm this makes 1.865 MV/cm. A voltage scale follows on multiplying a field by the thickness:

V_PT ~ (qNW/ε) W = 1865 V,
V_BR ~ E_c W = 2500 V.

The estimate gives the dependence on the parameters: the punch-through voltage grows as NW², while the breakdown scale grows as E_c W. It also supplies the dimensionless number that governs the problem,

r = qNW/(ε E_c) = 1.865/2.5 = 0.746.

Since r is below one, the donors of the whole layer can be uncovered before the field reaches its critical value. This suggests that punch-through comes first. The estimate treats the field as though it had its largest value throughout the layer, so both voltages should come out too high. The field profile tells by how much.

**The field in the depleted layer**

Put x = 0 at the p+ junction and x = W at the substrate. The donor charge is positive and the balancing acceptor charge lies on the p+ side, so the field vector points towards negative x. Call its x-component F and its magnitude E, so that F = −E. Gauss's law for the charge density +qN reads

dF/dx = qN/ε,

and therefore

dE/dx = −qN/ε.

Integration from the junction, where the magnitude is E_m, gives

E(x) = E_m − qNx/ε.

The field is largest at the junction and falls linearly. The potential φ obeys F = −dφ/dx, hence dφ/dx = E, and the potential drop is the area under the field profile:

V = φ(W) − φ(0) = ∫₀ᵂ E dx.

**Part (a): the triangle**

At low voltage the depletion region ends at some depth w < W. The field vanishes there and in the neutral material beyond. Setting E(w) = 0 gives

E_m = qNw/ε.

The potential drop is then

V = ∫₀ʷ (E_m − qNx/ε) dx
= E_m w − qNw²/(2ε)
= qNw²/ε − qNw²/(2ε)
= qNw²/(2ε).

Solving for the width,

w = √(2εV/(qN)).

Punch-through means w = W, so

V_PT = qNW²/(2ε).

With the numbers of the problem,

V_PT = ½ × 1.865 MV/cm × 10 µm = 932.7 V.

The peak field at this moment is 1.865 MV/cm, below E_c. The layer has not broken down, and part (b) has to be answered with the depletion region already at the substrate.

Punch-through does not by itself start a large current in this structure. The substrate is full of electrons, but the field exerts a force on them towards positive x, back into the substrate. What changes at V_PT is the way the field grows with voltage.

**Part (b): the trapezoid**

Beyond punch-through there are no more donors to uncover in the drift layer. Further positive charge comes from a very thin sheet at the edge of the substrate, where the donors are dense. The field at x = W is therefore no longer zero. The slope inside the layer is unchanged, and the profile is a trapezoid:

V = ∫₀ᵂ (E_m − qNx/ε) dx
= E_m W − qNW²/(2ε)
= E_m W − V_PT.

Solving for the peak field gives

E_m = (V + V_PT)/W.

The field at the far face is lower by qNW/ε = 2V_PT/W:

E(W) = (V + V_PT)/W − 2V_PT/W = (V − V_PT)/W.

This vanishes at V = V_PT, as it must to join the triangular profile. Each additional volt raises the field everywhere in the layer by 1/W.

Breakdown is reached when E_m = E_c:

V_BR = E_c W − qNW²/(2ε), provided qNW/ε < E_c.

Numerically,

V_BR = 2500.0 V − 932.7 V = 1567.3 V.

The area can be found in a second way. At breakdown the far-face field is 2.5 − 1.865 = 0.635 MV/cm, and the mean of a linear profile is the mean of its end values, here 1.567 MV/cm. Over 10 µm this again gives 1567 V.

So the layer punches through near 933 V and breaks down near 1567 V. Geometrically, the breakdown voltage is a rectangle of height E_c and width W from which the donor charge cuts a triangle. The area of that triangle is the punch-through voltage.

**Comparison with the estimate**

Dividing the results by the scale E_c W leaves r as the one parameter:

V_PT/(E_c W) = r/2 = 0.373,
V_BR/(E_c W) = 1 − r/2 = 0.627.

The scaling estimate had r and 1 in these places. It is a factor of 2 too high for punch-through, because a triangle has half the area of its rectangle. For breakdown it is too high by a factor 1/0.627 = 1.60, or 60 percent relative to the solution. This second factor depends on r: it tends to 1 for weak doping, where the field is nearly uniform, and to 2 as r approaches 1. The estimate had the order of the two events right, because that depends on r alone.

**Part (c): heavier doping**

If qNW/ε exceeds E_c, the peak field becomes critical while the profile is still a triangle. The depletion width at breakdown then follows from E_c = qNw/ε, so w = εE_c/(qN), and

V_BR = ½ E_c w = εE_c²/(2qN).

The boundary between the two cases is r = 1, which for the given thickness and critical field means

N = εE_c/(qW) = 1.34 × 10¹⁶ cm⁻³.

At this doping both formulas give V_BR = E_c W/2, so they join without a jump. The given layer is below the boundary by about a quarter. With N = 2 × 10¹⁶ cm⁻³, and W and E_c held fixed, the second formula applies and gives 837.6 V. Using the trapezoid formula there would be wrong: it would imply a negative far-face field.

The same result shows what the finite thickness costs. A layer of the original doping, thick enough to hold the whole triangle, would be depleted to 13.40 µm at breakdown and would hold 1675.2 V. The 10 µm layer has 74.6 percent of that thickness and 93.6 percent of that voltage. The missing part of the triangle is its low-field tip, which has little area.

The gain from extra thickness can be followed in detail. Differentiating the trapezoid formula at fixed N and E_c,

dV_BR/dW = E_c − qNW/ε = E(W) at breakdown.

The first added material therefore brings 63.5 V per µm, and the gain falls to zero at 13.40 µm. A thicker layer also adds series resistance in the on-state, so a truncated profile can be a reasonable choice when resistance matters. Suppose that E_c is fixed, that the mobility does not depend on doping, and that only the electrons supplied by the donors carry the current, as in a Schottky diode with the same drift layer. The resistance of the layer per unit area is then proportional to W/N. For a given V_BR this varies as 1/[r(1 − r/2)²], which is least at r = 2/3. The given layer, with r = 0.746, is close to that choice, about 1 percent above the least resistance. The position of the optimum depends on holding E_c fixed; with the E⁷ ionization model used below it moves to about r = 3/4. In a p-n diode the rule holds only while few holes are injected. At high forward current the injected holes, and the electrons that accompany them, can far outnumber the donors and lower the resistance, and this optimum no longer applies.

**Does the depletion approximation hold?**

The sharp edge of the depletion region was an assumption. It can be removed by letting electrons respond to the potential. Take φ = 0 deep in the substrate, with donor density N_s = 5 × 10¹⁸ cm⁻³, and let the electrons be in equilibrium with it:

d²φ/dx² = −(q/ε)[N(x) − n(x)],
n = N_s exp(qφ/(k_B T)).

Here N(x) is the local donor density, k_B is Boltzmann's constant and T = 300 K. The junction plane is held at φ = −V, so in this section V also includes the small drop on the substrate side. This equation has no depletion edge put in by hand, and it was solved numerically.

A width can still be read from the solution. In the triangular regime E_m = √(2qNV/ε), so

dE_m/dV = √(qN/(2εV)) = 1/w,

where the last step uses w = √(2εV/(qN)). In the trapezoidal regime dE_m/dV = 1/W. The inverse of the computed slope should thus grow as √V and then stop at 10 µm. The values are:

- 500 V: 7.320 µm, against 7.322 µm from the formula;
- 800 V: 9.260 µm, against 9.261 µm;
- 1100 V: 10.001 µm, against 10.000 µm;
- 1400 V: 10.005 µm, against 10.000 µm.

The small excess at 1400 V fits the depletion of the substrate edge. The far-face field is (1400 − 932.7) V/10 µm = 0.467 MV/cm. The field slope in the substrate is 500 times that in the layer, or 93 MV/cm per µm, and 0.467/93 = 0.005 µm.

The computed peak field reaches 2.5 MV/cm at 1567.50 V, 0.2 V above the formula; halving the mesh moves this by 0.0001 V. For N = 2 × 10¹⁶ cm⁻³ the numerical breakdown voltage is 837.8 V, against 837.6 V. Both excesses come mainly from where the potential is counted from. In the first case 0.24 V falls in the substrate, namely the 0.22 V edge drop found below plus k_B T/q = 0.026 V, and the drop across the drift layer itself matches the formula. In the second case the excess is the equilibrium step (k_B T/q) ln(N_s/N) = 0.14 V between the neutral layer and the substrate, plus k_B T/q. For these layers the depletion approximation is thus a negligible source of error beside the uncertainty of E_c.

**How far can a fixed critical field be trusted?**

Avalanche depends on the multiplication of carriers along their whole path, not on the field at one point. A simple model uses one effective ionization coefficient α, the number of ionizing events per unit length, for electrons and holes alike. Breakdown then occurs when

∫ α dx = 1.

Take α = C E⁷, a rough power law with a constant C. Suppose also that 2.5 MV/cm is the critical field of the thick layer with the full triangular profile at N = 10¹⁶ cm⁻³. Write s = qN/ε. Since dx = −dE/s,

∫ C E⁷ dx = (C/s) ∫₀^(E_c) E⁷ dE = C E_c⁸/(8s) = 1,

which fixes C = 8s/E_c⁸.

In the 10 µm layer the field runs from an unknown peak E_p down to E_p − sW. The same integration gives

(C/s)[E_p⁸ − (E_p − sW)⁸]/8 = 1,

and inserting C,

E_p⁸ − (E_p − sW)⁸ = E_c⁸.

The second term is tiny. The far-face field is about 0.254 of the peak, and 0.254⁸ is about 1.7 × 10⁻⁵. To first order E_p exceeds E_c by one eighth of this fraction, about 2 × 10⁻⁶. Solving the integral condition numerically gives a breakdown voltage 0.0054 V higher than the fixed-field result for the same 10 µm layer. The output line "V_BR change by truncation" means this shift, which comes from the critical field alone; it does not include the voltage lost with the area of the missing tip. In this model the missing tip of the triangle matters for the area, hence for the voltage, but hardly for the multiplication. The shift is far below other neglected terms: ionization in the depleted edge of a 10¹⁹ cm⁻³ p+ region adds about 10⁻³ to the integral and lowers V_BR by about 0.3 V in the same model. Within this model the critical field can be carried over from the thick layer to the 10 µm layer.

Heavier doping changes the critical field more. For a full triangle the condition C E⁸ = 8qN/ε, with C held fixed, makes the critical field grow as N^(1/8). At N = 2 × 10¹⁶ cm⁻³ it is 2.5 × 2^(1/8) = 2.73 MV/cm, and the triangle formula then gives 996 V instead of the 838 V found with a fixed E_c.

The opposite limit is an undoped layer of the same thickness. With N → 0 the fixed-field formula gives V_BR → E_c W = 2500 V. But the field E_u is now high everywhere, and the condition is C E_u⁷ W = 1. Keeping the C found above, with s still belonging to the reference doping,

E_u⁷ = E_c⁸/(8sW) = E_c⁷ (E_c/s)/(8W).

Here E_c/s is the 13.40 µm width of the full triangle, so

E_u = 2.5 MV/cm × (13.40/80)^(1/7) = 1.937 MV/cm.

The breakdown voltage is then 1937 V instead of 2500 V. Removing the donors still helps, but by 370 V and not by the 933 V that a fixed E_c promises. A critical field belongs to a field shape as well as to a material. The figure of 1937 V depends on the assumed power law and is an illustration, not a prediction for a device.

**Voltages left out of the layer**

The voltage read at the terminals differs slightly from V. The total drop across the junction, including its heavily doped sides, equals the applied reverse voltage plus the built-in potential. The depleted edge of each heavy side has its own triangular profile. If the field at its boundary is E_b and its doping is N_b, the depth is εE_b/(qN_b), and half of depth times field gives

ΔV = εE_b²/(2qN_b).

For a p+ doping of 10¹⁹ cm⁻³ and E_b = 2.5 MV/cm this is 1.68 V. For the substrate, with 5 × 10¹⁸ cm⁻³ and 0.635 MV/cm, it is 0.22 V. With a rough built-in potential of 3.0 V the applied voltage at breakdown is

1567.3 + 1.68 + 0.22 − 3.0 = 1566.2 V.

Each of these corrections is small beside V_BR, and together they lower the voltage by 1.1 V.

Tunnelling across the band gap is also negligible at this field. With a rough gap E_g = 3.3 eV, an electron must cross a length L = E_g/(qE_c) = 13.2 nm. For a triangular barrier and tunnelling mass m, the semiclassical exponent is

2 ∫₀ᴸ √(2m(E_g − qE_c x)) dx/ħ
= (2/ħ) √(2mE_g) ∫₀ᴸ √(1 − x/L) dx
= (4L/(3ħ)) √(2mE_g),

since the last integral is 2L/3. With m equal to 0.3 free-electron masses, again a rough value, the exponent is 89.7 and the factor exp(−89.7) is about 10⁻³⁹. The triangular barrier overstates the decay, because inside a gap the decay constant vanishes at both band edges. A two-band form replaces √(1 − x/L) by √((x/L)(1 − x/L)), whose integral is πL/8; the exponent is then about 53 and the factor about 10⁻²³, still negligible. This concerns band-to-band tunnelling in the p-n junction. A metal contact in place of the p+ region would present a lower barrier and would need its own estimate.

**The model beside a real device**

The assumption of a planar junction leaves out the edge of the device, which can lower the breakdown voltage considerably. At the edge of a chip the field crowds, and a termination structure recovers only part of the planar voltage. If it recovers 80 percent, a rough value, breakdown falls from 1567 V to 1254 V. The planar result is therefore not a device rating, which must also leave a margin for variations in manufacture and use.

The effect of other uncertainties can be gauged by changing one input at a time. The sizes depend on the changes assumed:

- A critical field 10 percent lower reduces V_BR by 250 V, since dV_BR/dE_c = W. This is 16 percent of V_BR: the relative error grows because the subtracted triangle stays the same.
- Doping 10 percent higher, at fixed E_c, reduces V_BR by 93 V, one tenth of V_PT. In the E⁷ model the accompanying rise of E_c cuts this to about 63 V.
- A layer 10 percent thinner reduces V_BR by 73 V.
- Warming by 125 K, with an assumed rise of E_c by 2 × 10⁻⁴ per K, raises V_BR by about 63 V.
- The permittivity of 4H-SiC depends on direction. A rough value of 10.0 along the c axis, for a field in that direction, raises V_BR at fixed E_c by 28 V and lowers V_PT by the same amount; in the E⁷ model the rise of V_BR is about 19 V. Values near 10.3 are also quoted for this direction, and they roughly double these shifts.

An uncertainty of 10 percent in E_c alone leaves the planar V_BR anywhere between about 1.3 and 1.8 kV. The finer digits describe the stated model and not a particular diode. The punch-through voltage does not depend on E_c, so its accuracy is set by the doping, thickness and permittivity. Most of the computed values are in the numerical output below.

Numbers as computed

```
INPUTS
thickness W = 10.0 um, donors N = 1.0e+16 cm^-3
relative permittivity = 9.7, Ec = 2.50 MV/cm
RESULTS OF THE FORMULAS
field slope qN/eps = 0.1865 MV/cm per um
peak field at punch-through = 1.865 MV/cm
punch-through voltage = 932.7 V
product Ec*W = 2500.0 V
breakdown voltage = 1567.3 V
far-face field at breakdown = 0.635 MV/cm
mean field at breakdown = 1.567 MV/cm
limiting doping = 1.340e+16 cm^-3
untruncated layer: width = 13.40 um
untruncated layer: breakdown = 1675.2 V
thickness ratio = 0.746, voltage ratio = 0.936
POISSON SOLUTION WITH MOBILE ELECTRONS
V = 500 V: width = 7.320 um, formula 7.322 um
V = 800 V: width = 9.260 um, formula 9.261 um
V = 1100 V: width = 10.001 um, formula 10.000 um
V = 1400 V: width = 10.005 um, formula 10.000 um
peak field at V_PT = 1.8653 MV/cm
voltage at peak field Ec = 1567.50 V
shift on halving the mesh = 0.0001 V
N = 2.0e+16 cm^-3: breakdown = 837.8 V, formula 837.6 V
IONIZATION INTEGRAL (rough model, coefficient ~ field^7)
V_BR change by truncation = 0.0054 V
critical field, undoped layer = 1.937 MV/cm
undoped layer: breakdown = 1937 V, with fixed Ec 2500 V
NEGLECTED EFFECTS (rough inputs)
built-in potential = 3.0 V
p+ doping = 1e+19 cm^-3, drop = 1.68 V
n+ doping = 5e+18 cm^-3, drop = 0.22 V
applied voltage at breakdown = 1566.2 V
permittivity 10.0 along c: V_BR change = +28.0 V
doping +10 percent: V_BR change = -93.3 V
Ec -10 percent: V_BR change = -250.0 V
Ec temperature coefficient = 2e-04 per K
warming by 125 K: V_BR change = +62.5 V
edge termination at 80 percent: V_BR = 1254 V
gap = 3.3 eV, tunnelling mass = 0.3 m_e
tunnelling length at Ec = 13.2 nm
WKB exponent = 89.7, factor = 1.1e-39
```
